# LYP Correlation Misses the Uniform Electron Gas: Consequences for BLYP and B3LYP

**The argument under review**

The submission recommends BLYP and B3LYP for simple metals and reasons as follows. A gradient-corrected functional is a uniform-gas functional plus gradient terms. The valence density of a simple metal varies slowly. At small gradients LYP must therefore return the correlation energy of the uniform gas, and its gradient terms take care of what remains. Its good results for atoms are offered as support.

The first premise is a property that some functionals have by construction, and it has to be checked for each one. What does LYP give when the gradients vanish?

I use Hartree atomic units and energies per electron unless stated otherwise. The density is $n=n_a+n_b$, the polarization is $\zeta=(n_a-n_b)/n$, and $r_s$ is defined by $4\pi r_s^3/3=1/n$. The reference for the gas is the PW92 parametrization, a fit to simulation data with the high-density limit built in; it is accurate, but it is not exact.

**1. The gradient-free limit**

With $x=n^{-1/3}$, the LYP energy is

$$E_c=-a\int\frac{\gamma}{1+dx}\left\{n+2b\,n^{-5/3}B\,e^{-cx}\right\}d^3r,\qquad \gamma=2\left[1-\frac{n_a^2+n_b^2}{n^2}\right],$$

$$B=\sum_\sigma\left[2^{2/3}C_Fn_\sigma^{8/3}+\tfrac19n_\sigma t_\sigma+\tfrac1{18}n_\sigma\nabla^2n_\sigma\right]-n\,t.$$

Here $C_F=\tfrac{3}{10}(3\pi^2)^{2/3}$ and $t=|\nabla n|^2/(8n)-\nabla^2n/8$, while $t_\sigma$ is the same expression with $n_\sigma$. The constants are $a=0.04918$, $b=0.132$, $c=0.2533$, $d=0.349$.

In a uniform gas $t$, $t_\sigma$ and the Laplacians are zero. Inserting $n_{a,b}=n(1\pm\zeta)/2$ gives

$$\gamma=2\left[1-\tfrac12(1+\zeta^2)\right]=1-\zeta^2 .$$

The surviving part of $B$ carries the factor $2^{2/3}\cdot2^{-8/3}=\tfrac14$, which the prefactor $2b$ turns into $b/2$. Dividing the integrand by $n$,

$$\varepsilon_{\rm LYP}=-\frac{a(1-\zeta^2)}{1+dx}\left\{1+bC_Fe^{-cx}\,\frac{(1+\zeta)^{8/3}+(1-\zeta)^{8/3}}{2}\right\}.$$

Since $x=\kappa r_s$ with $\kappa=(4\pi/3)^{1/3}=1.612$, this is an explicit function of $r_s$ and $\zeta$. At $r_s=2$ and $\zeta=0$ the factors are $1+dx=2.12517$ and $\{\dots\}=1+0.37900\times0.44192=1.16749$, so

$$\varepsilon_{\rm LYP}=-\frac{0.04918}{2.12517}\times1.16749=-0.02702\ \text{Ha}.$$

PW92 gives $-44.76$ mHa. LYP misses 17.74 mHa, or 0.483 eV per electron, which is 40% of the reference. The premise fails at an ordinary metallic density.

**2. The gradient terms do not supply the missing energy**

Take $n_a=n_b=n/2$. Then $t_\sigma=t/2$, and the three sums in $B$ become $C_Fn^{8/3}/2$, $nt/18$ and $n\nabla^2n/36$. Hence

$$2bn^{-5/3}B=b\,n^{-2/3}\left[C_Fn^{5/3}-\tfrac{17}{9}t+\tfrac1{18}\nabla^2n\right].$$

Inserting $t$, the last two terms are

$$-\frac{17}{72}\frac{|\nabla n|^2}{n}+\left(\frac{17}{72}+\frac{4}{72}\right)\nabla^2n=-\frac{17}{72}\frac{|\nabla n|^2}{n}+\frac{7}{24}\nabla^2n .$$

The Laplacian is multiplied by $F(n)=n^{-2/3}e^{-cx}/(1+dx)$. For a periodic or decaying density the boundary term vanishes, and $\int F\nabla^2n=-\int F'|\nabla n|^2$. Because $n\,dx/dn=-x/3$,

$$\frac{nF'}{F}=-\frac23+\frac{cx}{3}+\frac{dx}{3(1+dx)}=\frac{\delta-2}{3},\qquad \delta=cx+\frac{dx}{1+dx}.$$

The total coefficient of $|\nabla n|^2/n$ is therefore

$$\frac{-17+7(2-\delta)}{72}=-\frac{3+7\delta}{72}.$$

In the closed-shell energy per electron, $C_F$ is thus replaced by $C_F-(3+7\delta)|\nabla n|^2n^{-8/3}/72$. Since $\delta>0$, gradients raise the energy, that is, they make it less negative. At $r_s=2$ and reduced gradient $s=|\nabla n|/[2(3\pi^2)^{1/3}n^{4/3}]=0.8$, LYP moves from $-27.02$ to $-21.31$ mHa. The true correlation energy also depends on gradients, so this does not determine the error at finite $s$; it does show that the gradient terms cannot restore the energy missing at $s=0$.

**3. High density: the logarithm is absent**

Put $\beta=bC_F=0.379$ and expand at $\zeta=0$ to first order in $r_s$:

$$\varepsilon_{\rm LYP}\simeq-a(1-d\kappa r_s)\left[1+\beta(1-c\kappa r_s)\right]\simeq-a(1+\beta)+a\kappa\left[d(1+\beta)+\beta c\right]r_s .$$

The limit is finite, $-67.82$ mHa, and it is approached linearly with slope 45.76 mHa/bohr.

The gas behaves differently. In second-order perturbation theory the direct term contains the square of $v=4\pi/q^2$ and diverges logarithmically at small $q$. Summing the ring diagrams screens this divergence. The second-order exchange term has no such divergence and adds a constant, 24.18 mHa. The logarithm can therefore be taken from the ring energy. Its response at coupling strength $\lambda$ is $\chi_0/(1-\lambda v\chi_0)$, and integrating the interaction energy over $\lambda$ from 0 to 1 gives

$$\frac{E}{V}=\frac12\int\frac{d^3q}{(2\pi)^3}\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\left[\ln(1-v\chi_0)+v\chi_0\right],$$

with $\chi_0$ taken at imaginary frequency $i\omega$. Set $q=k_FQ$ and $\omega=k_F^2Qu$, and divide by $n=k_F^3/3\pi^2$:

$$\varepsilon=\frac{3k_F^2}{4\pi}\int_0^\infty Q^3dQ\int_0^\infty du\,[\ln(1+A)-A],\qquad A=-v\chi_0 .$$

At small $Q$ only electrons at the Fermi surface respond. With $\mu$ the cosine of the angle between their velocity and $\mathbf q$,

$$\chi_0=-\frac{k_F}{\pi^2}R(u),\qquad R(u)=\int_0^1\frac{\mu^2\,d\mu}{\mu^2+u^2},\qquad A=\frac{4R}{\pi k_FQ^2}.$$

For $k_F^{-1/2}\ll Q\ll1$, $A$ is small and the square bracket is $-A^2/2$. This range contributes

$$-\frac{6}{\pi^3}\int_0^\infty R^2du\int\frac{dQ}{Q}.$$

The $Q$ integral is $\tfrac12\ln k_F+\text{const}=-\tfrac12\ln r_s+\text{const}$, because $k_F\propto1/r_s$. For the other factor, use $\int_0^\infty du/[(\mu^2+u^2)(\nu^2+u^2)]=\pi/[2\mu\nu(\mu+\nu)]$. Then substitute $\nu=\mu\tau$ in the half of the square where $\nu<\mu$, and double the result:

$$\int_0^\infty R^2du=\frac{\pi}{2}\int_0^1\!\!\int_0^1\frac{\mu\nu}{\mu+\nu}\,d\mu\,d\nu=\frac{\pi}{2}\cdot2\int_0^1\mu^2d\mu\int_0^1\frac{\tau\,d\tau}{1+\tau}=\frac{\pi}{3}(1-\ln2).$$

The leading term is therefore

$$\varepsilon_c\simeq\frac{1-\ln2}{\pi^2}\ln r_s=31.09\ \text{mHa}\times\ln r_s .$$

Direct quadrature of the full ring energy between $r_s=10^{-5}$ and $10^{-4}$ gives a slope of 31.089 mHa per unit of $\ln r_s$. The mean slope of LYP over the same interval is only 0.002 mHa per unit of $\ln r_s$, and it comes from the linear term. At $r_s=0.01$ the energies are $-67.36$ mHa for LYP and $-190.23$ mHa for PW92.

**4. Low density**

For large $r_s$ the exponential dies and $1+dx\to dx$, so $\varepsilon_{\rm LYP}\to-a/(d\kappa r_s)=-87.42\ \text{mHa bohr}/r_s$. The power is the one expected when Coulomb energy dominates, but the coefficient is too small: at $r_s=100$ LYP gives $-0.859$ mHa and PW92 $-3.191$ mHa. Between $r_s=10^{-3}$ and $100$, LYP recovers at most 66% of the reference, near $r_s=0.74$.

**5. Full polarization**

At $\zeta=1$ the prefactor $\gamma$ is zero at every point, so LYP correlation vanishes for any fully polarized density, uniform or not. For one electron this is correct. For many electrons of parallel spin it is not, since exchange does not remove their Coulomb correlation. The ring energy shows this. With one spin species the response per unit $k_F$ is halved, which divides $A^2$ by four. The prefactor is proportional to $k_F^5/n=k_F^2\,(k_F^3/n)$; its $k_F^2$ cancels against $A^2\propto k_F^{-2}$ as before, while $k_F^3/n$ doubles from $3\pi^2$ to $6\pi^2$. The logarithm survives with half its coefficient, and quadrature gives 15.545 mHa. At $r_s=2$ PW92 assigns $-23.91$ mHa to the polarized gas.

The effect on magnetism has no single sign. At $r_s=2$ the correlation cost of full polarization is 27.02 mHa in LYP and $44.76-23.91=20.85$ mHa in PW92, so LYP resists polarization too strongly. At low density the order is reversed. Comparing only $\zeta=0$ with $\zeta=1$, BLYP makes the polarized gas lower beyond $r_s=16.1$, where PW92 still places it 0.77 mHa above the unpolarized gas. Intermediate polarizations were not examined.

**6. What BLYP and B3LYP inherit**

B88 exchange reduces to Dirac exchange, $-3k_F/4\pi$, at zero gradient. BLYP thus carries the whole LYP error.

B3LYP combines 20% exact exchange with 80% Dirac exchange, plus a gradient term that vanishes here. For plane waves the exchange hole is $-\tfrac92n\,[j_1(y)/y]^2$ with $y=k_Fr$, so

$$\varepsilon_x=\frac12\int\frac{n_x(r)}{r}\,d^3r=-\frac{9\pi n}{k_F^2}\int_0^\infty\frac{j_1^2}{y}\,dy .$$

From $j_0'=-j_1$ and $j_1'=j_0-2j_1/y$ follows $(j_0^2+j_1^2)'=-4j_1^2/y$. The integral is therefore $\tfrac14$, and $\varepsilon_x=-9\pi n/4k_F^2=-3k_F/4\pi$. The two exchange parts add up to the correct total, and the error lies in the correlation, $0.81\,\varepsilon_{\rm LYP}+0.19\,\varepsilon_{\rm VWN}$.

Two versions of VWN are in use under the name B3LYP. Errors against PW92, in mHa per electron:

| $r_s$ | BLYP | B3LYP, VWN5 | B3LYP, VWN-RPA |
|---|---|---|---|
| 1 | 20.37 | 16.45 | 12.79 |
| 2 | 17.74 | 14.37 | 11.01 |
| 5 | 14.68 | 11.91 | 9.07 |

The error is $0.81(\varepsilon_{\rm LYP}-\varepsilon_{\rm PW92})+0.19(\varepsilon_{\rm VWN}-\varepsilon_{\rm PW92})$. VWN5 lies close to PW92, so its error is nearly 0.81 times that of BLYP: $0.81\times17.74=14.37$ mHa at $r_s=2$, and $0.81\times20.37=16.50$ mHa against the tabulated 16.45 at $r_s=1$. The RPA version is smaller because RPA overcorrelates: one error partly cancels another.

**7. Consequences for a model metal**

Minimizing kinetic, exchange and correlation energy of jellium over $r_s$ gives:

| Correlation | $r_s$ (bohr) | Energy (mHa) |
|---|---|---|
| none | 4.823 | $-47.49$ |
| PW92 | 4.185 | $-77.50$ |
| BLYP | 4.316 | $-62.12$ |
| B3LYP, VWN5 | 4.290 | $-65.01$ |
| B3LYP, VWN-RPA | 4.269 | $-67.95$ |

BLYP loses 15.4 mHa of binding, 20% of the PW92 value, and its equilibrium radius is 3% too large. The radius responds to the slope of the error, not to its size. The error falls as $r_s$ grows, so adding it to the PW92 energy pushes the minimum outward.

Jellium has no ions, cores or band structure. These figures isolate the uniform-limit error and do not predict the lattice constant or cohesive energy of a particular metal.

**8. The evidence from atoms**

On the Hartree–Fock density of the free helium atom, LYP gives a total correlation energy of $-43.78$ mHa. Full configuration interaction in the cc-pV5Z basis, which still carries a basis-set error, gives $-41.53$ mHa. PW92, used as a local functional, gives $-112.46$ mHa. So the functional that is accurate for the gas is 2.7 times too large for helium, and the one that is within about 5% for helium misses a third or more of the gas. Neither success implies the other, and the atomic results cannot support the claim about metals.

**Recommendation**

The claim that LYP returns the uniform gas at small gradients should be withdrawn. A recommendation of BLYP or B3LYP for metals would need evidence from metals, set beside a functional that does have the correct uniform limit. The values used in this report are collected in the numerical output below.

## Computed results

```
LYP constants a, b, c, d (a.u.): 0.04918, 0.132, 0.2533, 0.349
C_F = 2.87123 a.u.; kappa = 1.61199; b*C_F = 0.37900
r_s=2 bohr: n = 0.029842 bohr^-3, x = 3.22398 bohr
r_s=2: 1+d*x = 2.12517, exp(-c*x) = 0.44192
r_s=2: curly bracket = 1.16749
Correlation per electron, zeta=0, mHa:
r_s/bohr  PW92    LYP   B3LYP(VWN5)  B3LYP(VWN-RPA)
 1.0    -59.77   -39.40    -43.32       -46.99
 2.0    -44.76   -27.02    -30.39       -33.75
 3.0    -36.94   -20.34    -23.48       -26.63
 4.0    -31.87   -16.25    -19.20       -22.18
 5.0    -28.22   -13.53    -16.31       -19.15
Error against PW92, mHa: r_s, BLYP, B3LYP(VWN5), B3LYP(VWN-RPA)
 1.0     20.37     16.45     12.79
 2.0     17.74     14.37     11.01
 3.0     16.61     13.46     10.32
 4.0     15.62     12.66      9.68
 5.0     14.68     11.91      9.07
BLYP error at r_s=2: 0.483 eV
Largest LYP/PW92 ratio: 0.6646 at r_s = 0.74 bohr
LYP limit r_s->0: -67.82 mHa
LYP linear coefficient: 45.76 mHa/bohr
r_s=0.01: LYP -67.36, PW92 -190.23 mHa
Log coefficient, formula, zeta=0: 31.091 mHa
Log slope, ring quadrature, zeta=0: 31.089 mHa
Log slope, ring quadrature, zeta=1: 15.545 mHa
Log slope of LYP, r_s 1e-5 to 1e-4: 0.00179 mHa
Second-order exchange constant: 24.18 mHa
LYP low-density coefficient: -87.42 mHa*bohr
r_s=100: LYP -0.859, PW92 -3.191 mHa
zeta=1, r_s=2: LYP 0.00 (magnitude), PW92 -23.91 mHa
LYP at r_s=2, s=0.8: -21.31 mHa
Jellium equilibrium: r_s in bohr, energy per electron in mHa
  no correlation     4.823    -47.49
  PW92               4.185    -77.50
  BLYP               4.316    -62.12
  B3LYP (VWN5)       4.290    -65.01
  B3LYP (VWN-RPA)    4.269    -67.95
Crossing zeta=0 to 1, exchange only: r_s = 5.45 bohr
Crossing zeta=0 to 1, BLYP: r_s = 16.10 bohr
PW92 cost of zeta=1 at BLYP crossing: 0.765 mHa
He atom, full CI correlation, cc-pV5Z: -41.53 mHa
He atom, LYP: -43.78 mHa; PW92: -112.46 mHa
```
